# Subband order in a triangular silicon inversion layer: a numerical check

```python
"""
Result under test: for an electron in V(z) = e F z (z > 0) with a hard wall
at z = 0, the lowest level of normal mass 0.19 m0 (fourfold valleys of (100)
silicon) divided by the second level of normal mass 0.916 m0 (twofold valleys)
is (0.916/0.19)**(1/3) * a1/a2, about 0.966, at every field F.
Here -a1, -a2 are the first two zeros of the Airy function Ai.
Energies are measured from the conduction-band edge at the interface.
Internal units: eV and nm.  A field of 1 MV/cm is a force of 0.1 eV/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros, gamma

KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # hbar^2/2m0, eV nm^2
COUL = const.e / (4 * np.pi * const.epsilon_0) * 1e9    # e^2/4 pi eps0, eV nm
M_TWO, M_FOUR = 0.916, 0.19      # normal masses in m0
FIELD = 0.5                      # MV/cm
TEMP = 300.0                     # K
DOPING = 8e17                    # cm^-3, rough
N_INV = 1e12                     # cm^-2, rough
EPS_SI, EPS_OX = 11.7, 3.9       # relative permittivities, rough
BARRIER, M_OX = 3.1, 0.5         # eV and m0, rough
ALPHA = 0.5                      # nonparabolicity, 1/eV, rough
MOBILITY = 300.0                 # cm^2/Vs, rough
GAP_SI = 1.12                    # eV, rough
OX_BREAKDOWN = 10.0              # MV/cm, rough

STEP = 0.01
Z = STEP * np.arange(1, 4000)    # interior nodes of a 40 nm box


def length(mass, field):
    return (KIN / (mass * 0.1 * field))**(1 / 3)


def formula(mass, field, a):
    return a * (KIN / mass)**(1 / 3) * (0.1 * field)**(2 / 3)


def hard_wall(mass, potential, count=2):
    """Levels and normalized states by finite differences."""
    t = KIN / (mass * STEP**2)
    energy, vec = eigh_tridiagonal(2 * t + potential,
                                   -t * np.ones(len(Z) - 1),
                                   select='i', select_range=(0, count - 1))
    return energy, vec / np.sqrt(STEP)


def soft_wall(mass, potential_si, count=2):
    """Levels only, with 2 nm of oxide and a mass that changes at z = 0."""
    n_ox = 200
    z_all = STEP * np.arange(-n_ox + 1, 4000)
    pot = np.where(z_all < -STEP / 2, BARRIER, 0.0)
    pot[n_ox - 1] = BARRIER / 2
    pot[n_ox:] = potential_si
    face = np.where(np.arange(len(z_all) + 1) < n_ox, M_OX, mass)
    t = KIN / (face * STEP**2)
    return eigh_tridiagonal(t[:-1] + t[1:] + pot, -t[1:-1],
                            eigvals_only=True, select='i',
                            select_range=(0, count - 1))


def wall_shift(mass, energy):
    kappa = np.sqrt(M_OX * (BARRIER - energy) / KIN)
    return M_OX / (mass * kappa)


def matched_level(mass, field, a):
    """Level from matching Ai to a decaying wave in a flat oxide barrier."""
    size = length(mass, field)
    unit = 0.1 * field * size
    top = a * unit

    def mismatch(energy):
        ai, aip = airy(-energy / unit)[:2]
        return ai - wall_shift(mass, energy) / size * aip
    low = top - 1.5 * 0.1 * field * wall_shift(mass, top)
    return brentq(mismatch, low, top, xtol=1e-13)


def below(e_four, e_two):
    return 100 * (1 - e_four / e_two)


# Airy zeros from the power series, checked against two other routes
def airy_series(x):
    f_term, g_term = 1.0, x
    f_sum, g_sum = f_term, g_term
    for k in range(1, 45):
        f_term *= x**3 / ((3 * k - 1) * (3 * k))
        g_term *= x**3 / ((3 * k) * (3 * k + 1))
        f_sum += f_term
        g_sum += g_term
    return (f_sum * 3**(-2 / 3) / gamma(2 / 3)
            - g_sum * 3**(-1 / 3) / gamma(1 / 3))


a1 = -brentq(airy_series, -3.0, -2.0, xtol=1e-13)
a2 = -brentq(airy_series, -4.5, -3.5, xtol=1e-13)
zeros = -ai_zeros(8)[0]
assert np.allclose([a1, a2], zeros[:2], atol=1e-8)
pure_numbers = hard_wall(KIN, Z)[0]      # -phi'' + x phi = a phi
assert np.allclose(pure_numbers, [a1, a2], atol=1e-4)

# Main result at several fields, on one fixed grid
ratio = (M_TWO / M_FOUR)**(1 / 3) * a1 / a2
scan = []
for f in (0.05, 0.2, 0.5, 1.0, 2.0):
    two = hard_wall(M_TWO, 0.1 * f * Z)[0]
    four = hard_wall(M_FOUR, 0.1 * f * Z)[0]
    assert np.allclose(two, [formula(M_TWO, f, a) for a in (a1, a2)],
                       rtol=2e-4)
    assert np.isclose(four[0], formula(M_FOUR, f, a1), rtol=2e-4)
    assert abs(four[0] / two[1] - ratio) < 2e-4
    scan.append((f, below(four[0], two[1]), 1e3 * (two[1] - four[0])))

# The order of the levels changes at the critical mass ratio
critical = (a2 / a1)**3
four_ref = hard_wall(M_FOUR, 0.1 * FIELD * Z)[0][0]
for factor, sign in ((0.95, 1), (1.0, 0), (1.05, -1)):
    second = hard_wall(M_FOUR * critical * factor, 0.1 * FIELD * Z)[0][1]
    if sign:
        assert sign * (second - four_ref) > 1e-4
    else:
        assert abs(second - four_ref) < 2e-5

E1, E2 = (formula(M_TWO, FIELD, a) for a in (a1, a2))
E1p = formula(M_FOUR, FIELD, a1)
force = 0.1 * FIELD

# Finite oxide barrier: matching condition against direct diagonalization.
# Both ignore the in-plane wavevector of the fourfold valleys; if the interface
# conserves it, the fourfold level falls less and the gap is smaller.
E2_soft = matched_level(M_TWO, FIELD, a2)
E1p_soft = matched_level(M_FOUR, FIELD, a1)
assert abs(soft_wall(M_TWO, force * Z)[1] - E2_soft) < 2e-4
assert abs(soft_wall(M_FOUR, force * Z)[0] - E1p_soft) < 2e-4
d_two, d_four = wall_shift(M_TWO, E2), wall_shift(M_FOUR, E1p)
# leading order in (shift / length); next term is below ten percent here
assert abs((E2 - E2_soft) / (force * d_two) - 1) < 0.1
assert abs((E1p - E1p_soft) / (force * d_four) - 1) < 0.1
soft_scan = [(f, below(matched_level(M_FOUR, f, a1),
                       matched_level(M_TWO, f, a2)))
             for f in (0.1, 0.5, 1.0)]
assert soft_scan[0][1] < soft_scan[1][1] < soft_scan[2][1]

# Potentials left out of the triangle, each with a hard wall
eps = EPS_SI * const.epsilon_0
width = eps * FIELD * 1e8 / (const.e * DOPING * 1e6) * 1e9     # nm
bending = force * width / 2                                  # eV
v_depl = force * (Z - Z**2 / (2 * width))
states_two = hard_wall(M_TWO, force * Z)
states_four = hard_wall(M_FOUR, force * Z)
density = states_two[1][:, 0]**2
beyond = 1 - np.cumsum(density) * STEP + density * STEP / 2
inv_force = 4 * np.pi * COUL / EPS_SI * N_INV * 1e-14         # eV/nm
slope = np.concatenate(([1.0], beyond))
v_inv = inv_force * np.cumsum((slope[1:] + slope[:-1]) / 2) * STEP
# far from the layer the potential must equal force times mean distance
mean_z = np.sum(Z * density) * STEP
assert abs(v_inv[-1] / (inv_force * mean_z) - 1) < 1e-3
v_image = (COUL / (4 * EPS_SI) * (EPS_SI - EPS_OX)
           / (EPS_SI + EPS_OX) / Z)


def changed(potential):
    two = hard_wall(M_TWO, potential)[0][1]
    four = hard_wall(M_FOUR, potential)[0][0]
    return below(four, two), 1e3 * (two - four)


r_depl = changed(v_depl)
r_inv = changed(force * Z + v_inv)
r_image = changed(force * Z + v_image)
two_all = soft_wall(M_TWO, v_depl + v_inv)[1]
four_all = soft_wall(M_FOUR, v_depl + v_inv)[0]


def nonparabolic(energy, psi):
    return -ALPHA * np.sum((energy - force * Z)**2 * psi**2) * STEP


np_two = nonparabolic(states_two[0][1], states_two[1][:, 1])
np_four = nonparabolic(states_four[0][0], states_four[1][:, 0])

# Populations at the temperature of use, for the hard-wall levels
kT = const.k * TEMP / const.e
md_four = np.sqrt(0.19 * 0.916)
cap_two = 2 * 0.19 / (2 * np.pi * KIN) * kT * 1e14            # cm^-2
cap_four = 4 * md_four / (2 * np.pi * KIN) * kT * 1e14
lev_two = formula(M_TWO, FIELD, zeros)
lev_four = formula(M_FOUR, FIELD, zeros)


def fill(mu):
    return (cap_two * np.log1p(np.exp((mu - lev_two) / kT)),
            cap_four * np.log1p(np.exp((mu - lev_four) / kT)))


mu = brentq(lambda m: sum(p.sum() for p in fill(m)) - N_INV, -0.5, 0.5)
pop_two, pop_four = fill(mu)
# direct sum over in-plane wavevectors of the anisotropic fourfold valleys
k = np.linspace(-5, 5, 501)
kx, ky = np.meshgrid(k, k)
e_k = E1p + KIN * (kx**2 / 0.19 + ky**2 / 0.916)
direct = (8 * np.sum(1 / (np.exp((e_k - mu) / kT) + 1))
          * (k[1] - k[0])**2 / (4 * np.pi**2) * 1e14)
assert abs(direct / pop_four[0] - 1) < 1e-4

tau = MOBILITY * 1e-4 * 0.19 * const.m_e / const.e
broadening = const.hbar / tau / const.e
ox_field = FIELD * EPS_SI / EPS_OX
assert bending < GAP_SI and ox_field < OX_BREAKDOWN

print(f"Airy numbers a1, a2: {a1:.5f}, {a2:.5f}")
print(f"a1/a2: {a1 / a2:.4f}")
print(f"mass ratio: {M_TWO / M_FOUR:.3f}")
print(f"cube root of mass ratio: {(M_TWO / M_FOUR)**(1 / 3):.4f}")
print(f"E1'/E2: {ratio:.4f}")
print(f"E1' below E2: {100 * (1 - ratio):.2f} percent")
print(f"critical mass ratio: {critical:.3f}")
print("Direct diagonalization, hard wall:")
for f, p, g in scan:
    print(f"  F = {f:.2f} MV/cm: {p:.2f} percent, gap {g:.2f} meV")
print(f"Example: F = {FIELD} MV/cm, T = {TEMP:.0f} K")
print(f"hbar^2/2m0: {KIN:.5f} eV nm^2")
print(f"L twofold: {length(M_TWO, FIELD):.3f} nm")
print(f"L fourfold: {length(M_FOUR, FIELD):.3f} nm")
print(f"E1: {1e3 * E1:.1f} meV")
print(f"E2: {1e3 * E2:.1f} meV")
print(f"E1': {1e3 * E1p:.1f} meV")
print(f"gap E2 - E1': {1e3 * (E2 - E1p):.2f} meV")
print(f"gap/(E2 - E1): {100 * (E2 - E1p) / (E2 - E1):.1f} percent")
print(f"Oxide barrier {BARRIER} eV, oxide mass {M_OX} m0 (rough)")
print(f"  wall shift, twofold E2: {d_two:.3f} nm")
print(f"  wall shift, fourfold E1': {d_four:.3f} nm")
print(f"  E2 lowered by {1e3 * (E2 - E2_soft):.1f} meV")
print(f"  E1' lowered by {1e3 * (E1p - E1p_soft):.1f} meV")
print(f"  gap with penetration: {1e3 * (E2_soft - E1p_soft):.1f} meV")
for f, p in soft_scan:
    print(f"  F = {f:.1f} MV/cm: E1' below E2 by {p:.1f} percent")
print(f"Doping (rough): {DOPING:.1e} cm^-3")
print(f"depletion width: {width:.1f} nm")
print(f"band bending without inversion charge: {bending:.2f} eV; Si gap (rough) {GAP_SI} eV")
print("One added potential at a time, hard wall:")
print(f"  depletion curve: {r_depl[0]:.2f} percent, {r_depl[1]:.2f} meV")
print(f"  inversion charge {N_INV:.0e} cm^-2:")
print(f"    {r_inv[0]:.2f} percent, {r_inv[1]:.2f} meV")
print(f"  image potential: {r_image[0]:.2f} percent, {r_image[1]:.2f} meV")
print("Penetration, depletion curve and inversion charge together:")
print(f"  {below(four_all, two_all):.1f} percent, "
      f"{1e3 * (two_all - four_all):.1f} meV")
print(f"Nonparabolicity {ALPHA} /eV (rough), first-order shifts:")
print(f"  E2: {1e3 * np_two:.2f} meV, E1': {1e3 * np_four:.2f} meV")
print(f"thermal energy kT: {1e3 * kT:.1f} meV")
print(f"twofold broadening at {MOBILITY:.0f} cm2/Vs: {1e3 * broadening:.0f} meV")
print(f"Fermi level minus E1: {1e3 * (mu - E1):.1f} meV")
print(f"share in E1: {100 * pop_two[0] / N_INV:.1f} percent")
print(f"share in E2: {100 * pop_two[1] / N_INV:.1f} percent")
print(f"share in E1': {100 * pop_four[0] / N_INV:.1f} percent")
print(f"density-of-states ratio E1' to E2: {cap_four / cap_two:.2f}")
print(f"oxide field without inversion charge: {ox_field:.2f} MV/cm; "
      f"breakdown (rough) {OX_BREAKDOWN:.0f}")
print("checks complete")
```

It prints:

```
Airy numbers a1, a2: 2.33811, 4.08795
a1/a2: 0.5720
mass ratio: 4.821
cube root of mass ratio: 1.6893
E1'/E2: 0.9662
E1' below E2: 3.38 percent
critical mass ratio: 5.345
Direct diagonalization, hard wall:
  F = 0.05 MV/cm: 3.38 percent, gap 1.40 meV
  F = 0.20 MV/cm: 3.38 percent, gap 3.53 meV
  F = 0.50 MV/cm: 3.38 percent, gap 6.49 meV
  F = 1.00 MV/cm: 3.38 percent, gap 10.31 meV
  F = 2.00 MV/cm: 3.38 percent, gap 16.36 meV
Example: F = 0.5 MV/cm, T = 300 K
hbar^2/2m0: 0.03810 eV nm^2
L twofold: 0.940 nm
L fourfold: 1.589 nm
E1: 109.9 meV
E2: 192.2 meV
E1': 185.7 meV
gap E2 - E1': 6.49 meV
gap/(E2 - E1): 7.9 percent
Oxide barrier 3.1 eV, oxide mass 0.5 m0 (rough)
  wall shift, twofold E2: 0.088 nm
  wall shift, fourfold E1': 0.426 nm
  E2 lowered by 4.4 meV
  E1' lowered by 20.2 meV
  gap with penetration: 22.3 meV
  F = 0.1 MV/cm: E1' below E2 by 8.4 percent
  F = 0.5 MV/cm: E1' below E2 by 11.9 percent
  F = 1.0 MV/cm: E1' below E2 by 14.0 percent
Doping (rough): 8.0e+17 cm^-3
depletion width: 40.4 nm
band bending without inversion charge: 1.01 eV; Si gap (rough) 1.12 eV
One added potential at a time, hard wall:
  depletion curve: 3.29 percent, 6.16 meV
  inversion charge 1e+12 cm^-2:
    2.78 percent, 5.90 meV
  image potential: 3.90 percent, 7.87 meV
Penetration, depletion curve and inversion charge together:
  10.8 percent, 21.9 meV
Nonparabolicity 0.5 /eV (rough), first-order shifts:
  E2: -3.70 meV, E1': -3.45 meV
thermal energy kT: 25.9 meV
twofold broadening at 300 cm2/Vs: 20 meV
Fermi level minus E1: -41.0 meV
share in E1: 76.6 percent
share in E2: 3.5 percent
share in E1': 19.6 percent
density-of-states ratio E1' to E2: 4.39
oxide field without inversion charge: 1.50 MV/cm; breakdown (rough) 10
checks complete
```
